\section*{How a moving surface shifts an optical resonance}

A dielectric resonator has the frequency $\omega$. Its surface is pushed by a small displacement $\alpha\,\mathbf q$, where $\mathbf q$ is a given vector field on the surface and $\alpha$ sets the amplitude. The goal is the optomechanical coupling $d\omega/d\alpha$ at $\alpha=0$, expressed through the fields of the undisplaced resonator. Cover the text below each \textbf{Predict} prompt, answer it, and then read on.

\subsection*{1. Premises and conventions}

\begin{itemize}
\item Fields vary as $e^{-i\omega t}$. The permittivity $\varepsilon$ is absolute (it contains $\varepsilon_0$), real, isotropic and independent of frequency. The permeability is $\mu_0$.
\item A smooth surface $S$ separates medium 1, with constant $\varepsilon_1$, from medium 2, with constant $\varepsilon_2$. The unit normal $\hat{\mathbf n}$ points from 1 to 2.
\item The volume $V$ is closed: the flux of $\mathbf E\times\mathbf H$-type products through its outer boundary vanishes. A perfectly conducting wall does this, because the tangential electric field is zero there. The wall stays at rest.
\item The frequency is simple, or simple among the modes of one symmetry class that the displacement preserves.
\item As $\alpha\to0$, the suitably normalised displaced mode tends to the original mode away from $S$ and stays bounded near $S$. Its one-sided limits on the displaced surface tend to those of the original mode on $S$.
\end{itemize}

Unprimed quantities belong to $\alpha=0$, primed ones to the displaced surface. Maxwell's curl equations are
\begin{equation}
\nabla\times\mathbf E=i\omega\mu_0\mathbf H,\qquad
\nabla\times\mathbf H=-i\omega\varepsilon\mathbf E,
\label{curl}
\end{equation}
and the primed fields obey the same equations with $\omega'$ and $\varepsilon'$.

\subsection*{2. An identity for a finite displacement}

\textbf{Predict:} which combination of the two modes has a divergence that contains both frequencies but no derivatives of the fields?

Use $\nabla\cdot(\mathbf A\times\mathbf B)=\mathbf B\cdot\nabla\times\mathbf A-\mathbf A\cdot\nabla\times\mathbf B$ with \eqref{curl} and its complex conjugate:
\begin{align}
\nabla\cdot(\mathbf E'\times\mathbf H^*)&=i\omega'\mu_0\mathbf H^*\cdot\mathbf H'-i\omega\varepsilon\,\mathbf E^*\cdot\mathbf E',\label{div1}\\
\nabla\cdot(\mathbf E^*\times\mathbf H')&=-i\omega\mu_0\mathbf H^*\cdot\mathbf H'+i\omega'\varepsilon'\,\mathbf E^*\cdot\mathbf E'.\label{div2}
\end{align}
Add the two lines and integrate over $V$. At each material surface the tangential electric and magnetic fields are continuous, so the normal component of each cross product is continuous and the interior surface terms cancel. The outer flux is zero by premise. Hence
\begin{equation}
0=(\omega'-\omega)\int_V\mu_0\mathbf H^*\cdot\mathbf H'\,dV+\int_V(\omega'\varepsilon'-\omega\varepsilon)\,\mathbf E^*\cdot\mathbf E'\,dV .
\end{equation}
Write $\omega'\varepsilon'-\omega\varepsilon=(\omega'-\omega)\varepsilon'+\omega(\varepsilon'-\varepsilon)$ and rearrange:
\begin{equation}
(\omega'-\omega)\int_V\left(\mu_0\mathbf H^*\cdot\mathbf H'+\varepsilon'\mathbf E^*\cdot\mathbf E'\right)dV
=-\omega\int_V(\varepsilon'-\varepsilon)\,\mathbf E^*\cdot\mathbf E'\,dV .
\label{finite}
\end{equation}
No small quantity has been dropped.

\subsection*{3. The left-hand integral}

\textbf{Predict:} what does the integral on the left become as $\alpha\to0$?

The region where $\varepsilon'$ differs from $\varepsilon$ shrinks to zero volume and the fields stay bounded in it. The integral therefore tends to $\int_V(\mu_0|\mathbf H|^2+\varepsilon|\mathbf E|^2)\,dV$. To relate the two parts, set the primed mode equal to the unprimed one in \eqref{div1} and integrate. The flux vanishes again, and for $\omega\neq0$
\begin{equation}
\int_V\mu_0|\mathbf H|^2\,dV=\int_V\varepsilon|\mathbf E|^2\,dV .
\label{energy}
\end{equation}
The left-hand integral thus tends to $2\int_V\varepsilon|\mathbf E|^2\,dV$.

\subsection*{4. The thin shell}

The right-hand side of \eqref{finite} receives contributions only from the shell between the old and the new surface. Its signed thickness along $\hat{\mathbf n}$ is
\begin{equation}
t=\alpha\,\mathbf q\cdot\hat{\mathbf n}+O(\alpha^2).
\end{equation}

\textbf{Predict:} where $t>0$, on which side of the material boundary does each of $\mathbf E$ and $\mathbf E'$ lie?

Where $t>0$, medium 1 has advanced into medium 2. The shell holds medium 2 in the original problem and medium 1 in the displaced one. Consequently $\mathbf E$ takes its limit from side 2, while $\mathbf E'$ takes its limit from side 1.

Split the field at $S$ into the tangential part $\mathbf E_\parallel$ and the normal part. The continuous quantities are $\mathbf E_\parallel$ and $D_\perp=\varepsilon E_\perp$. The normal electric field is therefore $D_\perp/\varepsilon_2$ for the original mode and tends to $D_\perp/\varepsilon_1$ for the displaced mode, which gives
\begin{equation}
\mathbf E^*\cdot\mathbf E'\;\longrightarrow\;|\mathbf E_\parallel|^2+\frac{|D_\perp|^2}{\varepsilon_1\varepsilon_2}.
\label{product}
\end{equation}

Where $t<0$, medium 2 has advanced into medium 1. The two sides exchange roles, and the product \eqref{product} is unchanged. The volume element is $-t\,dA$ and the permittivity change is $\varepsilon_2-\varepsilon_1$. Their product is $t(\varepsilon_1-\varepsilon_2)\,dA$, the same expression as for $t>0$. One formula covers both cases:
\begin{equation}
\int_V(\varepsilon'-\varepsilon)\mathbf E^*\cdot\mathbf E'\,dV
=\alpha\int_S(\mathbf q\cdot\hat{\mathbf n})(\varepsilon_1-\varepsilon_2)
\left[|\mathbf E_\parallel|^2+\frac{|D_\perp|^2}{\varepsilon_1\varepsilon_2}\right]dA+o(\alpha).
\label{shell}
\end{equation}

\textbf{Predict:} what would happen to the normal term if the original field on side 1 were used for both factors?

It would become $|D_\perp|^2/\varepsilon_1^2$, which is $\varepsilon_2/\varepsilon_1$ times the derived term. Using side 2 twice would give $\varepsilon_1/\varepsilon_2$ times the derived term. The mixed product $\varepsilon_1\varepsilon_2$ resolves this ambiguity.

\subsection*{5. The coupling formula}

Since
\begin{equation}
\frac{\varepsilon_1-\varepsilon_2}{\varepsilon_1\varepsilon_2}=-\left(\frac1{\varepsilon_1}-\frac1{\varepsilon_2}\right),
\end{equation}
inserting \eqref{shell} into \eqref{finite}, dividing by $\alpha$ and letting $\alpha\to0$ yields
\begin{equation}
\boxed{\;
\frac{d\omega}{d\alpha}=-\frac{\omega}{2}\,
\frac{\displaystyle\int_S(\mathbf q\cdot\hat{\mathbf n})\left[(\varepsilon_1-\varepsilon_2)|\mathbf E_\parallel|^2-\left(\frac1{\varepsilon_1}-\frac1{\varepsilon_2}\right)|D_\perp|^2\right]dA}
{\displaystyle\int_V\varepsilon|\mathbf E|^2\,dV}\;}
\label{main}
\end{equation}

\textbf{Predict:} does the frequency rise or fall when a resonator with $\varepsilon_1>\varepsilon_2>0$ expands everywhere?

Both terms in the square bracket are then non-negative and $\mathbf q\cdot\hat{\mathbf n}>0$. The frequency cannot rise, and it falls if the field does not vanish on all of $S$.

\subsection*{6. A model disk}

Apply \eqref{main} to a model of a gallium arsenide disk at a vacuum wavelength of 1550 nm. The disk is a circle of radius $R$ with an assumed refractive index $\eta=3.4$, surrounded by vacuum. The fields do not depend on the height $z$, and $\mathbf H$ points along $z$. An assumed perfectly conducting wall at radius $b=2000$ nm closes the model. Integrals are taken per unit height. Since $\mathbf E\times\mathbf H$ lies in the plane, no flux leaves through the planes of constant $z$.

Let $k=\omega/c$, $\rho=kr$, $x=kR$, and let $\varepsilon_r$ be the relative permittivity, equal to $\eta^2$ in the disk and 1 outside. Write $H_z=u(\rho)e^{im\phi}$ with $m=10$. The second equation of \eqref{curl} gives
\begin{equation}
E_r=-\frac{m k\,u}{\omega\varepsilon\rho},\qquad
E_\phi=-\frac{i k\,u'}{\omega\varepsilon},
\label{fields}
\end{equation}
where the prime on $u$ means $d/d\rho$. Substituting these into the $z$ component of the first equation of \eqref{curl} gives Bessel's equation,
\begin{equation}
\frac1\rho(\rho u')'+\left(\varepsilon_r-\frac{m^2}{\rho^2}\right)u=0 .
\end{equation}

\textbf{Predict:} which solutions survive at the centre and at the wall?

At the centre $u$ must be finite, so $u\propto J_m(\eta\rho)$ in the disk. At the wall $E_\phi=0$, so $u'(kb)=0$. Outside the disk $u$ is therefore proportional to
\begin{equation}
g(\rho)=J_m(\rho)\,Y_m'(kb)-Y_m(\rho)\,J_m'(kb).
\end{equation}
Continuity of $H_z$ and $E_\phi$ at $r=R$ means continuity of $u$ and $u'/\varepsilon_r$, which requires
\begin{equation}
F(R,k)=\frac1\eta J_m'(\eta x)\,g(x)-J_m(\eta x)\,g'(x)=0 .
\label{res}
\end{equation}

Now let the rim move outward uniformly. Then $\mathbf q=\hat{\mathbf r}$, $\mathbf q\cdot\hat{\mathbf n}=1$ and $d\alpha=dR$. This motion preserves the angular factor $e^{im\phi}$, so the mode with $-m$, which has the same frequency, does not mix in. At the rim $E_\phi$ is the tangential field and $D_r$ the normal one. Inserting \eqref{fields} into \eqref{main} and cancelling the common factor $2\pi k^2/(\omega^2\varepsilon_0)$ gives
\begin{equation}
\frac{d\omega}{dR}=-\frac{\omega k x}{2}\,\frac{A_\parallel+A_\perp}{W},
\label{disk}
\end{equation}
with
\begin{align}
A_\parallel&=\frac{\eta^2-1}{\eta^4}\,\bigl[u'(x^-)\bigr]^2,\qquad
A_\perp=\left(1-\frac1{\eta^2}\right)\frac{m^2u(x)^2}{x^2},\\
W&=\int_0^{kb}\frac1{\varepsilon_r}\left(u'^2+\frac{m^2u^2}{\rho^2}\right)\rho\,d\rho .
\end{align}
Here $x^-$ denotes the limit from inside the disk.

\subsection*{7. Numerical illustration}

Searching \eqref{res} for a root between $kR=3.6$ and $kR=4.4$ gives $kR=4.217$, that is, $R=1040$ nm.

\textbf{Predict:} which of $A_\parallel$ and $A_\perp$ is larger for this mode?

The tangential term is larger. It supplies 90.2\% of the numerator, and the normal term supplies 9.77\%. Equation \eqref{disk} then gives
\begin{equation}
\frac1{2\pi}\frac{d\omega}{dR}=-185.9\ \mathrm{GHz/nm}.
\end{equation}

A second route uses no field integral. Along a resonance $F(R,k)=0$ at fixed $b$, so
\begin{equation}
\frac{d\omega}{dR}=-c\,\frac{\partial F/\partial R}{\partial F/\partial k},
\end{equation}
which gives $-185.9$ GHz/nm for $(2\pi)^{-1}d\omega/dR$, in agreement with the surface formula. Because $\lambda=2\pi c/\omega$, the resonance wavelength changes by
\begin{equation}
\frac{d\lambda}{dR}=-\frac{\lambda}{\omega}\frac{d\omega}{dR}=1.490,
\end{equation}
or 1.490 pm for each picometre of rim displacement, to first order in the displacement. These values belong to the model disk with its assumed index and wall.